# Why thick condensed films share one zero-order desorption leading edge: test program

```python
"""Zero-order desorption of thick condensed films.

Result under test: a closed film loses R(T) layers per second,
    R = 2 pi m nu^3 / (n_s k T) * exp(-E / k T),
whatever its remaining thickness. Films of different initial coverage
therefore share a leading edge until the substrate begins to be exposed.
m: molecular mass; nu: vibration frequency in the solid; E: binding energy
from the well bottom; n_s: molecules per area in one layer; T: temperature.
The temperature rises linearly at ramp K/s. Sticking coefficient is one.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, dblquad
from scipy.optimize import brentq
from scipy.special import exp1, gammaincc, gammaincinv, gammaln, logsumexp

kB, h, eV = const.k, const.h, const.e

# Round model parameters
mass_u = 80.0
mass = mass_u * const.atomic_mass
frequency = 1.0e12              # Hz
binding_eV = 0.50
binding = binding_eV * eV
layer_density = 4.0e18          # molecules per m^2
spacing = 0.5e-9                # m
ramp = 1.0                      # K/s
T_start, T_stop = 100.0, 205.0  # K
coverages = [10, 20, 40]        # layers
T_ref = 180.0                   # K

rate_scale = 2 * np.pi * mass * frequency**3 / (kB * layer_density)


def layer_rate(T):
    """Layers per second leaving a closed film."""
    return rate_scale / T * np.exp(-binding / (kB * T))


def removed_layers(T):
    """Layers removed since the start of the ramp, film still closed."""
    return rate_scale / ramp * (exp1(binding / (kB * T))
                                - exp1(binding / (kB * T_start)))


def temperature_for(removed):
    return brentq(lambda T: removed_layers(T) - removed, 110.0, 250.0)


def vapour_pressure(T):
    return ((2 * np.pi * mass)**1.5 * frequency**3
            / np.sqrt(kB * T) * np.exp(-binding / (kB * T)))


print(f"Molecular mass: {mass_u:.0f} u")
print(f"Vibration frequency: {frequency / 1e12:.1f} THz")
print(f"Binding energy: {binding_eV:.2f} eV")
print(f"Layer density: {layer_density / 1e4:.1e} molecules/cm2")
print(f"Layer spacing: {spacing * 1e9:.1f} nm")
print(f"Ramp: {ramp:.1f} K/s from {T_start:.0f} K")

# Closed box: canonical average over every division into solid and gas.
# The solid uses an explicit sum over quantum oscillator levels.
quantum = h * frequency / (kB * T_ref)
levels = np.arange(2000)
log_site = (binding / (kB * T_ref)
            + 3 * np.log(np.sum(np.exp(-(levels + 0.5) * quantum))))
pressure_formula = vapour_pressure(T_ref)
volume = 100 * kB * T_ref / pressure_formula
log_gas = (1.5 * np.log(2 * np.pi * mass * kB * T_ref / h**2)
           + np.log(volume))


def box_pressure(total):
    gas = np.arange(total + 1)
    log_weight = (total - gas) * log_site + gas * log_gas - gammaln(gas + 1)
    probability = np.exp(log_weight - logsumexp(log_weight))
    return np.sum(gas * probability) * kB * T_ref / volume


box = {total: box_pressure(total) for total in (50, 300, 600)}
quantum_factor = (2 * np.sinh(quantum / 2) / quantum)**3
assert abs(box[300] / box[600] - 1) < 1e-8
assert abs(box[600] / (pressure_formula * quantum_factor) - 1) < 1e-7
assert abs(box[600] / pressure_formula - 1) < 0.02
assert box[50] < 0.5 * box[600]
print(f"Saturated pressure at {T_ref:.0f} K, classical formula: "
      f"{pressure_formula / const.torr:.3e} Torr")
for total, pressure in box.items():
    print(f"Box with {total} molecules, pressure: "
          f"{pressure / const.torr:.3e} Torr")

# One-way flux from the Maxwell velocity distribution
speed = np.sqrt(kB * T_ref / mass)
mean_outward = speed * quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
flux = pressure_formula / (kB * T_ref) * mean_outward
assert abs(flux / layer_density / layer_rate(T_ref) - 1) < 1e-8
print(f"One-way flux at {T_ref:.0f} K: {flux / 1e4:.3e} molecules/(cm2 s)")

# Arrhenius slope by finite difference
T_slope, dT = 170.0, 0.01
slope = (-(np.log(layer_rate(T_slope + dT)) - np.log(layer_rate(T_slope - dT)))
         / (1 / (kB * (T_slope + dT)) - 1 / (kB * (T_slope - dT))))
assert abs(slope / (binding - kB * T_slope) - 1) < 1e-5
print(f"Arrhenius slope energy at {T_slope:.0f} K: {slope / eV:.4f} eV")

# Flat films: integrate the loss and stop when nothing remains
ends, peaks = [], []
for coverage in coverages:
    def empty(T, y):
        return y[0]
    empty.terminal = True
    empty.direction = -1
    run = solve_ivp(lambda T, y: [-layer_rate(T) / ramp],
                    (T_start, 220.0), [float(coverage)], events=empty,
                    rtol=1e-10, atol=1e-11, max_step=1.0)
    end = run.t_events[0][0]
    assert abs(end - temperature_for(coverage)) < 1e-4
    x_end = binding / (kB * end)
    peak = layer_rate(end)
    assert abs(ramp * coverage * (x_end + 1) / end / peak - 1) < 0.005
    ends.append(end)
    peaks.append(peak)
    print(f"Flat film, {coverage} layers ({coverage * spacing * 1e9:.0f} nm): "
          f"end {end:.2f} K, peak {peak:.3f} layers/s")
for first, second in zip(ends[:-1], ends[1:]):
    middle = (first + second) / 2
    estimate = middle * np.log(2) / (binding / (kB * middle) + 1)
    assert abs(estimate / (second - first) - 1) < 0.005
    print(f"Shift on doubling: {second - first:.3f} K, "
          f"estimate {estimate:.3f} K")

# Rough films: master equation for independent columns, top molecule leaves
grid = np.linspace(T_start, T_stop, 211)
signals = {}
for coverage in coverages:
    def column_change(T, probability):
        change = np.zeros_like(probability)
        loss = layer_rate(T) / ramp * probability[1:]
        change[1:] -= loss
        change[:-1] += loss
        return change
    initial = np.zeros(coverage + 1)
    initial[-1] = 1.0
    run = solve_ivp(column_change, (T_start, T_stop), initial,
                    method="LSODA", t_eval=grid, rtol=1e-9, atol=1e-12,
                    max_step=1.0)
    assert run.success
    covered = np.sum(run.y[1:], axis=0)
    predicted = gammaincc(coverage, removed_layers(grid))
    assert np.max(np.abs(covered - predicted)) < 1e-6
    signals[coverage] = layer_rate(grid) * covered

print("Rough-film rates in layers/s for 10, 20, 40 layers:")
for T in (170.0, 175.0, 180.0, 185.0):
    index = int(np.argmin(np.abs(grid - T)))
    values = [signals[c][index] for c in coverages]
    print(f"  {T:.0f} K: " + ", ".join(f"{v:.4f}" for v in values)
          + f"; layers removed from closed film {removed_layers(T):.2f}")
    if T <= 175:
        assert max(values) / min(values) - 1 < 1e-3
    if T == 185:
        assert values[0] < 0.9 * values[2]
for coverage in coverages:
    removed = gammaincinv(coverage, 0.01)
    print(f"Rough {coverage}-layer film 1% below common curve: "
          f"{temperature_for(removed):.2f} K, "
          f"{removed:.2f} layers removed")

# Contrast: every molecule, even a buried one, may leave
fine_grid = np.linspace(T_start, T_stop, 10501)
first_signals = []
first_peak = brentq(lambda T: binding / (kB * T**2) - 1 / T
                    - layer_rate(T) / ramp, 130.0, 200.0)
for coverage in (10, 40):
    run = solve_ivp(lambda T, y: -layer_rate(T) / ramp * y,
                    (T_start, T_stop), [float(coverage)], method="LSODA",
                    t_eval=fine_grid, rtol=1e-9, atol=1e-12, max_step=1.0)
    signal = layer_rate(fine_grid) * run.y[0]
    assert abs(fine_grid[np.argmax(signal)] - first_peak) < 0.03
    first_signals.append(signal)
index = int(np.argmin(np.abs(fine_grid - 160.0)))
first_ratio = first_signals[1][index] / first_signals[0][index]
assert abs(first_ratio - 4) < 1e-5
print(f"If all molecules could leave, 40/10-layer signal ratio at 160 K: "
      f"{first_ratio:.3f}")
print(f"If all molecules could leave, peak for both: {first_peak:.2f} K")

# Attraction of a substrate: integrate 1/r^6 over a half-space
distance = 1.5
half_space = dblquad(lambda r, z: 2 * np.pi * r / (r*r + z*z)**3,
                     distance, np.inf, 0, np.inf)[0]
assert abs(half_space / (np.pi / (6 * distance**3)) - 1) < 1e-6
hamaker_difference = 0.50 * eV
molecular_volume = spacing / layer_density
print(f"Rough Hamaker difference: {hamaker_difference / eV:.2f} eV")
for remaining in (20, 10, 5, 2):
    d = (remaining - 0.5) * spacing
    extra = hamaker_difference * molecular_volume / (6 * np.pi * d**3)
    reduction = 1 - np.exp(-extra / (kB * T_ref))
    print(f"Substrate slows rate at {T_ref:.0f} K, {remaining} layers left: "
          f"{100 * reduction:.3f} %")

# Other neglected effects, using rough round values
print(f"Quantum vibration raises rate at {T_ref:.0f} K: "
      f"{100 * (quantum_factor - 1):.2f} %")
inertia, libration = 2.0e-45, 2.0e12   # kg m^2, Hz


def rotation_factor(T):
    free = np.sqrt(np.pi) * (8 * np.pi**2 * inertia * kB * T / h**2)**1.5
    return free / (kB * T / (h * libration))**3


def rotating_removed(T):
    return quad(lambda t: layer_rate(t) * rotation_factor(t) / ramp,
                T_start, T, epsabs=1e-10, epsrel=1e-9)[0]


rotating_end = brentq(lambda T: rotating_removed(T) - 20, 120.0, 200.0)
print(f"Rough inertia: {inertia:.1e} kg m2; "
      f"libration: {libration / 1e12:.1f} THz")
print(f"Freed rotation multiplies rate at {T_ref:.0f} K by: "
      f"{rotation_factor(T_ref):.0f}")
print(f"Flat 20-layer end with freed rotation: {rotating_end:.2f} K")

sample_area, pump_speed, chamber_volume = 1e-4, 0.5, 0.05
T_room = 295.0
returned = (sample_area * np.sqrt(kB * T_room / (2 * np.pi * mass))
            / pump_speed)
print(f"Sample {sample_area * 1e4:.0f} cm2, pump {pump_speed * 1e3:.0f} L/s, "
      f"chamber {chamber_volume * 1e3:.0f} L, gas {T_room:.0f} K")
print(f"Return flux relative to net desorption: {100 * returned:.2f} %")
print(f"Pumping delay on temperature axis: "
      f"{ramp * chamber_volume / pump_speed:.2f} K")
conductivity = 0.20                    # W/(m K)
temperature_drop = (peaks[-1] * layer_density * binding
                    * coverages[-1] * spacing / conductivity)
print(f"Rough film conductivity: {conductivity:.2f} W/(m K)")
print(f"Upper estimate of drop across 40 layers from heat of desorption alone: {temperature_drop:.1e} K")

print("done: every assertion held")
```

Running it gives:

```
Molecular mass: 80 u
Vibration frequency: 1.0 THz
Binding energy: 0.50 eV
Layer density: 4.0e+14 molecules/cm2
Layer spacing: 0.5 nm
Ramp: 1.0 K/s from 100 K
Saturated pressure at 180 K, classical formula: 1.149e-06 Torr
Box with 50 molecules, pressure: 5.640e-07 Torr
Box with 300 molecules, pressure: 1.159e-06 Torr
Box with 600 molecules, pressure: 1.159e-06 Torr
One-way flux at 180 K: 3.363e+14 molecules/(cm2 s)
Arrhenius slope energy at 170 K: 0.4854 eV
Flat film, 10 layers (5 nm): end 184.36 K, peak 1.760 layers/s
Flat film, 20 layers (10 nm): end 188.38 K, peak 3.373 layers/s
Flat film, 40 layers (20 nm): end 192.58 K, peak 6.459 layers/s
Shift on doubling: 4.024 K, estimate 4.020 K
Shift on doubling: 4.200 K, estimate 4.197 K
Rough-film rates in layers/s for 10, 20, 40 layers:
  170 K: 0.1337, 0.1337, 0.1337; layers removed from closed film 0.65
  175 K: 0.3443, 0.3443, 0.3443; layers removed from closed film 1.77
  180 K: 0.8253, 0.8409, 0.8409; layers removed from closed film 4.56
  185 K: 0.6269, 1.9337, 1.9552; layers removed from closed film 11.19
Rough 10-layer film 1% below common curve: 179.47 K, 4.13 layers removed
Rough 20-layer film 1% below common curve: 184.95 K, 11.08 layers removed
Rough 40-layer film 1% below common curve: 190.13 K, 26.77 layers removed
If all molecules could leave, 40/10-layer signal ratio at 160 K: 4.000
If all molecules could leave, peak for both: 171.84 K
Rough Hamaker difference: 0.50 eV
Substrate slows rate at 180 K, 20 layers left: 0.023 %
Substrate slows rate at 180 K, 10 layers left: 0.199 %
Substrate slows rate at 180 K, 5 layers left: 1.859 %
Substrate slows rate at 180 K, 2 layers left: 39.752 %
Quantum vibration raises rate at 180 K: 0.89 %
Rough inertia: 2.0e-45 kg m2; libration: 2.0 THz
Freed rotation multiplies rate at 180 K by: 7182
Flat 20-layer end with freed rotation: 145.85 K
Sample 1 cm2, pump 500 L/s, chamber 50 L, gas 295 K
Return flux relative to net desorption: 1.40 %
Pumping delay on temperature axis: 0.10 K
Rough film conductivity: 0.20 W/(m K)
Upper estimate of drop across 40 layers from heat of desorption alone: 2.1e-07 K
done: every assertion held
```
